# Longitudinal Polarizability of an Infinite Line of Point-Polarizable Atoms: test program

```python
# Result under test (Gaussian units): an infinite line of atoms, each with
# polarizability volume a, at spacing r, has longitudinal polarizability
#     A_chain = a / (1 - 4 zeta(3) a / r^3)   per atom, for r^3 > 4 zeta(3) a,
# and so diverges at a larger spacing than a pair, A_pair = a / (1 - 2 a / r^3).
# Atoms interact as static point dipoles. The example is a row of methane
# molecules; Hartree-Fock pairs measure how far the point-dipole coupling holds.
import numpy as np
from scipy import constants
from scipy.linalg import solve_toeplitz, toeplitz, eigvalsh
from scipy.special import zeta
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10   # angstrom
Z3 = float(zeta(3))


def chain_formula(a, r):
    return a / (1 - 4 * Z3 * a / r**3)


def pair_formula(a, r):
    return a / (1 - 2 * a / r**3)


def transverse_formula(a, r):
    return a / (1 + 2 * Z3 * a / r**3)


def inverse_cubes(n_atoms):
    """First row of the matrix 1/|n-m|^3 with zero diagonal."""
    row = np.zeros(n_atoms)
    row[1:] = 1.0 / np.arange(1, n_atoms)**3
    return row


def solve_chain(a, r, n_atoms, axial_factor):
    """Dipoles in unit field; axial_factor is 2 (along) or -1 (across)."""
    row = -axial_factor * inverse_cubes(n_atoms) / r**3
    row[0] = 1 / a
    return solve_toeplitz(row, np.ones(n_atoms))


# ---- dipole field from Coulomb's law for two close opposite charges ----
gap, dist = 1e-3, 1.7
charge = 1 / gap
field_axis = charge * (1 / (dist - gap / 2)**2 - 1 / (dist + gap / 2)**2)
field_side = -charge * gap / (dist**2 + gap**2 / 4)**1.5
assert abs(field_axis * dist**3 - 2) < 1e-5
assert abs(field_side * dist**3 + 1) < 1e-5

# ---- formulas against direct solution of the coupled dipole equations ----
for a_test in (0.05, 0.12, 0.19):
    n_long = 2001
    along = solve_chain(a_test, 1.0, n_long, 2)[n_long // 2]
    across = solve_chain(a_test, 1.0, n_long, -1)[n_long // 2]
    assert abs(along / chain_formula(a_test, 1.0) - 1) < 2e-4
    assert abs(across / transverse_formula(a_test, 1.0) - 1) < 2e-4
    two = solve_chain(a_test, 1.0, 2, 2)
    assert np.allclose(two, pair_formula(a_test, 1.0), rtol=1e-10)

# ---- stability: eigenvalues of the interaction matrix, in units 1/r^3 ----
sizes = (2, 3, 5, 10, 100, 400)
top = []
for n in sizes:
    spectrum = eigvalsh(toeplitz(inverse_cubes(n)))
    top.append(2 * spectrum[-1])
    top_transverse = -spectrum[0]
assert abs(top[0] - 2) < 1e-12
assert all(x < y for x, y in zip(top, top[1:]))
assert top[-1] < 4 * Z3 and 4 * Z3 - top[-1] < 3e-3
assert abs(top_transverse - 1.5 * Z3) < 3e-3
a_between = 0.25                       # between chain and pair thresholds
assert 1 / a_between - top[0] > 0      # pair stable
assert 1 / a_between - top[-1] < 0     # long chain unstable
assert chain_formula(a_between, 1.0) < 0

# ---- parallel rows of a simple cubic array ----
n_row = 2000
n_z = np.arange(-n_row, n_row + 1, dtype=float)
other_rows = 0.0
for i in range(-6, 7):
    for j in range(-6, 7):
        d2 = i * i + j * j
        if d2:
            terms = (2 * n_z**2 - d2) / (n_z**2 + d2)**2.5
            other_rows += terms.sum() + 2 / n_row**2   # far tail of the row
cubic_coupling = 4 * Z3 + other_rows
assert abs(cubic_coupling - 4 * np.pi / 3) < 1e-5

# ---- methane, with a fourfold rotation-reflection axis along the line ----
CH_LENGTH = 1.09                       # angstrom, rough typical value
MIXED = {"C": "aug-cc-pvdz", "H": "cc-pvdz",
         "ghost-C": "aug-cc-pvdz", "ghost-H": "cc-pvdz"}


def methane(z_shift, prefix=""):
    h = CH_LENGTH / np.sqrt(3) / BOHR
    z0 = z_shift / BOHR
    atoms = [(prefix + "C", (0.0, 0.0, z0))]
    for sx, sy, sz in ((1, 1, 1), (-1, -1, 1), (1, -1, -1), (-1, 1, -1)):
        atoms.append((prefix + "H", (sx * h, sy * h, z0 + sz * h)))
    return atoms


def build(atoms, basis):
    present = {atom[0] for atom in atoms}
    if isinstance(basis, dict):
        basis = {key: val for key, val in basis.items() if key in present}
    return gto.M(atom=atoms, basis=basis, unit="Bohr", verbose=0)


def hartree_fock(mol, field, eri=None, guess=None):
    """Return the converged calculation and its dipole along z (atomic units)."""
    mf = scf.RHF(mol)
    mf.chkfile = None
    z_matrix = mol.intor("int1e_r")[2]
    h_core = mf.get_hcore() + field * z_matrix
    mf.get_hcore = lambda *args: h_core
    mf._eri = eri
    mf.conv_tol = 1e-11
    mf.conv_tol_grad = 1e-6
    mf.max_cycle = 100
    mf.kernel(dm0=guess)
    assert mf.converged
    nuclear = np.dot(mol.atom_charges(), mol.atom_coords()[:, 2])
    return mf, nuclear - np.sum(mf.make_rdm1() * z_matrix)


FIELD = 0.002                          # atomic units
single = build(methane(0.0), MIXED)
mf_field, mu = hartree_fock(single, FIELD)
a_hf = mu / FIELD * BOHR**3

# energy route: independent check of a_hf, and the effect of correlation
strong = 0.005
mf_zero, mu_zero = hartree_fock(single, 0.0)
mf_strong, _ = hartree_fock(single, strong)
assert abs(mu_zero) < 1e-5
a_energy = -2 * (mf_strong.e_tot - mf_zero.e_tot) / strong**2 * BOHR**3
assert abs(a_energy / a_hf - 1) < 3e-3
energies = []
for mf in (mf_zero, mf_strong):
    energies.append(mf.e_tot + mp.MP2(mf).kernel()[0])
a_mp2 = -2 * (energies[1] - energies[0]) / strong**2 * BOHR**3

_, mu_large = hartree_fock(build(methane(0.0), "aug-cc-pvdz"), FIELD)
a_large = mu_large / FIELD * BOHR**3


def coupling_ratio(r):
    """Hartree-Fock pair coupling divided by the point-dipole value 2/r^3."""
    pair = build(methane(0.0) + methane(r), MIXED)
    eri = pair.intor("int2e", aosym="s8")
    _, mu_pair = hartree_fock(pair, FIELD, eri)    # zero without field
    a_pair = mu_pair / FIELD / 2 * BOHR**3
    alone = build(methane(0.0) + methane(r, "ghost-"), MIXED)
    mf_plus, mu_plus = hartree_fock(alone, FIELD, eri)
    _, mu_minus = hartree_fock(alone, -FIELD, eri, mf_plus.make_rdm1())
    a_alone = (mu_plus - mu_minus) / (2 * FIELD) * BOHR**3
    return (1 / a_alone - 1 / a_pair) / (2 / r**3), a_alone, a_pair


def corrected_chain(a, r, ratio):
    """Nearest neighbours with the corrected coupling, the rest as points."""
    return 1 / (1 / a - 4 * (ratio + Z3 - 1) / r**3)


r = 4.2                                # angstrom
r_far = 6.0                            # angstrom
r_chain = (4 * Z3 * a_hf)**(1 / 3)
r_pair = (2 * a_hf)**(1 / 3)
ratio_far, _, _ = coupling_ratio(r_far)
ratio, a_alone, a_pair_hf = coupling_ratio(r)
ratio_close, _, _ = coupling_ratio(r_chain)
assert abs(ratio_far - 1) < 0.1        # point dipoles hold at long range
assert abs(ratio - 1) < 0.3
assert ratio_close < 0.8               # and fail where the model diverges

a_chain = chain_formula(a_hf, r)
a_cubic = a_hf / (1 - cubic_coupling * a_hf / r**3)
k_cubic = 1 + 4 * np.pi * a_cubic / r**3
assert abs((k_cubic - 1) / (k_cubic + 2)
           - 4 * np.pi * a_hf / (3 * r**3)) < 1e-5
to_si = 4 * np.pi * constants.epsilon_0 * 1e-30

print(f"zeta(3)                                   {Z3:.6f}")
print(f"chain coupling 4 zeta(3), units 1/r^3     {4 * Z3:.4f}")
print(f"r_chain / a^(1/3)                         {(4 * Z3)**(1 / 3):.4f}")
print(f"r_pair / a^(1/3)                          {2**(1 / 3):.4f}")
print(f"r_chain / r_pair                          {r_chain / r_pair:.4f}")
for n, value in zip(sizes, top):
    print(f"largest eigenvalue, N = {n:3d}, units 1/r^3  {value:.4f}")
print(f"largest transverse, N = 400, units 1/r^3  {top_transverse:.4f}")
print(f"limit 1.5 zeta(3), units 1/r^3            {1.5 * Z3:.4f}")
print(f"other rows, cubic array, units 1/r^3      {other_rows:.4f}")
print(f"total coupling, cubic array, units 1/r^3  {cubic_coupling:.4f}")
print(f"C-H length                                {CH_LENGTH:.2f} A")
print(f"spacing r                                 {r:.2f} A")
print(f"methane a, Hartree-Fock                   {a_hf:.3f} A^3")
print(f"methane a, HF from energies               {a_energy:.3f} A^3")
print(f"methane a, HF, aug-cc-pVDZ on all atoms   {a_large:.3f} A^3")
print(f"methane a, MP2                            {a_mp2:.3f} A^3")
print(f"r^3                                       {r**3:.3f} A^3")
print(f"2 a / r^3                                 {2 * a_hf / r**3:.4f}")
print(f"4 zeta(3) a / r^3                         {4 * Z3 * a_hf / r**3:.4f}")
print(f"pair, per molecule                        "
      f"{pair_formula(a_hf, r):.3f} A^3")
for n in (3, 10, 100):
    mean = solve_chain(a_hf, r, n, 2).mean()
    print(f"chain of {n:3d}, mean per molecule          {mean:.3f} A^3")
print(f"infinite chain, per molecule              {a_chain:.3f} A^3")
print(f"infinite chain, SI                        {a_chain * to_si:.3e} C m^2/V")
print(f"infinite chain / single molecule          {a_chain / a_hf:.4f}")
print(f"infinite chain, transverse                "
      f"{transverse_formula(a_hf, r):.3f} A^3")
print(f"critical spacing, chain                   {r_chain:.3f} A")
print(f"critical spacing, chain, in nm            {r_chain / 10:.4f} nm")
print(f"critical spacing, pair                    {r_pair:.3f} A")
print(f"critical spacing, pair, in nm             {r_pair / 10:.4f} nm")
print(f"infinite chain with MP2 a                 "
      f"{chain_formula(a_mp2, r):.3f} A^3")
shift = 100 * (chain_formula(a_hf, 1.01 * r) / a_chain - 1)
print(f"change of A_chain for r + 1 %             {shift:.2f} %")
print(f"cubic array, per molecule                 {a_cubic:.3f} A^3")
print(f"cubic array, dielectric constant k        {k_cubic:.3f}")
print(f"HF single molecule in pair basis, at r    {a_alone:.3f} A^3")
print(f"HF pair, per molecule, at r               {a_pair_hf:.3f} A^3")
print(f"HF / point coupling at {r_far:.1f} A              {ratio_far:.3f}")
print(f"HF / point coupling at {r:.1f} A              {ratio:.3f}")
print(f"HF / point coupling at r_chain            {ratio_close:.3f}")
print(f"corrected chain at r                      "
      f"{corrected_chain(a_hf, r, ratio):.3f} A^3")
print(f"corrected chain at r_chain                "
      f"{corrected_chain(a_hf, r_chain, ratio_close):.3f} A^3")
print("no test failed")
```

Printed output:

```
zeta(3)                                   1.202057
chain coupling 4 zeta(3), units 1/r^3     4.8082
r_chain / a^(1/3)                         1.6878
r_pair / a^(1/3)                          1.2599
r_chain / r_pair                          1.3396
largest eigenvalue, N =   2, units 1/r^3  2.0000
largest eigenvalue, N =   3, units 1/r^3  2.9562
largest eigenvalue, N =   5, units 1/r^3  3.8086
largest eigenvalue, N =  10, units 1/r^3  4.4277
largest eigenvalue, N = 100, units 1/r^3  4.7997
largest eigenvalue, N = 400, units 1/r^3  4.8075
largest transverse, N = 400, units 1/r^3  1.8030
limit 1.5 zeta(3), units 1/r^3            1.8031
other rows, cubic array, units 1/r^3      -0.6194
total coupling, cubic array, units 1/r^3  4.1888
C-H length                                1.09 A
spacing r                                 4.20 A
methane a, Hartree-Fock                   2.286 A^3
methane a, HF from energies               2.286 A^3
methane a, HF, aug-cc-pVDZ on all atoms   2.374 A^3
methane a, MP2                            2.335 A^3
r^3                                       74.088 A^3
2 a / r^3                                 0.0617
4 zeta(3) a / r^3                         0.1484
pair, per molecule                        2.437 A^3
chain of   3, mean per molecule          2.507 A^3
chain of  10, mean per molecule          2.626 A^3
chain of 100, mean per molecule          2.679 A^3
infinite chain, per molecule              2.685 A^3
infinite chain, SI                        2.987e-40 C m^2/V
infinite chain / single molecule          1.1742
infinite chain, transverse                2.128 A^3
critical spacing, chain                   2.224 A
critical spacing, chain, in nm            0.2224 nm
critical spacing, pair                    1.660 A
critical spacing, pair, in nm             0.1660 nm
infinite chain with MP2 a                 2.753 A^3
change of A_chain for r + 1 %             -0.51 %
cubic array, per molecule                 2.626 A^3
cubic array, dielectric constant k        1.445
HF single molecule in pair basis, at r    2.313 A^3
HF pair, per molecule, at r               2.434 A^3
HF / point coupling at 6.0 A              0.944
HF / point coupling at 4.2 A              0.795
HF / point coupling at r_chain            0.282
corrected chain at r                      2.607 A^3
corrected chain at r_chain                3.826 A^3
no test failed
```
